## Two-dimensional hydrogenic excitons and the Elliott formula

### Premises and conventions

Consider a direct-gap semiconducting monolayer of area $\mathcal A$, filled up to the top of its valence band. The derivation rests on these premises.

1. Electron and hole move in the plane with isotropic parabolic bands and masses $m_e$ and $m_h$. The gap without interaction is $E_g$, and the reduced mass is $\mu=m_em_h/(m_e+m_h)$.
2. They attract each other with $V(r)=-e^2/(4\pi\varepsilon_0\kappa r)$ at every separation $r$, where $\kappa$ is a constant. Electron–hole exchange is omitted.
3. The momentum matrix element $p_{cv}$ along the light polarisation does not depend on the wave vector $\mathbf k$. There are $g$ equivalent, uncoupled pairs of bands with the same $|p_{cv}|^2$.
4. The light is weak and falls normally on the layer, which lies in a non-absorbing, non-magnetic medium of refractive index $n_b$. The absorbance is calculated to lowest order in the layer's response, so the field at the layer is the incident field.

SI units are used, $e>0$ is the elementary charge and $m_0$ the free-electron mass. The effective Bohr radius and Rydberg energy are defined as

$$a_B=\frac{4\pi\varepsilon_0\kappa\hbar^2}{\mu e^2},\qquad \mathrm{Ry}^*=\frac{\hbar^2}{2\mu a_B^2}=\frac{e^2}{8\pi\varepsilon_0\kappa a_B}.$$

### From electron–hole pairs to relative motion

Normally incident light carries no in-plane momentum, so it creates pairs with zero total momentum. Let $|\mathbf k\rangle$ be the state with one electron moved from the valence to the conduction band at $\mathbf k$. An exciton state is

$$|\lambda\rangle=\sum_{\mathbf k}\tilde\varphi_\lambda(\mathbf k)|\mathbf k\rangle,\qquad \sum_{\mathbf k}|\tilde\varphi_\lambda(\mathbf k)|^2=1 .$$

The kinetic energies of electron and hole add up to $\hbar^2k^2/2\mu$, and the attraction scatters the pair from $\mathbf k'$ to $\mathbf k$. The eigenvalue equation is therefore

$$\frac{\hbar^2k^2}{2\mu}\tilde\varphi_\lambda(\mathbf k)+\frac1{\mathcal A}\sum_{\mathbf k'}V_{\mathbf k-\mathbf k'}\tilde\varphi_\lambda(\mathbf k')=(E_\lambda-E_g)\tilde\varphi_\lambda(\mathbf k),$$

where $V_{\mathbf q}$ is the Fourier transform of $V(r)$. With $\varphi_\lambda(\mathbf r)=\mathcal A^{-1/2}\sum_{\mathbf k}\tilde\varphi_\lambda(\mathbf k)e^{i\mathbf k\cdot\mathbf r}$, which is normalised to one over the plane, the convolution becomes a product:

$$\left[-\frac{\hbar^2}{2\mu}\nabla^2+V(r)\right]\varphi_\lambda(\mathbf r)=(E_\lambda-E_g)\varphi_\lambda(\mathbf r).$$

Set $\rho=r/a_B$ and $D=(E-E_g)/\mathrm{Ry}^*$. Since $e^2/(4\pi\varepsilon_0\kappa a_B)=2\,\mathrm{Ry}^*$, the equation reads

$$-\nabla_\rho^2\varphi-\frac2\rho\varphi=D\varphi .$$

### Bound states

For a bound state put $D=-1/\nu^2$ with $\nu>0$, and separate $\varphi=R(\rho)e^{im\phi}$ with integer $m$. With $M=|m|$,

$$R''+\frac{R'}\rho-\frac{M^2}{\rho^2}R+\frac2\rho R-\frac{R}{\nu^2}=0 .$$

Near the origin the solutions behave as $\rho^{M}$ and $\rho^{-M}$, or as $1$ and $\ln\rho$ when $M=0$. For $M\ge1$ the second solution is not square-integrable. For $M=0$ the Laplacian of $\ln\rho$ contains a delta function at the origin, which no other term cancels. The regular solution remains.

Write $R=\rho^Me^{-\rho/\nu}w$. The factor $\rho^M$ removes the centrifugal term, and the exponential removes the constant term:

$$w''+\left(\frac{2M+1}\rho-\frac2\nu\right)w'+\frac1\rho\left(2-\frac{2M+1}\nu\right)w=0,$$

with derivatives taken with respect to $\rho$. Changing to $x=2\rho/\nu$ and multiplying by $\nu^2x/4$ gives Kummer's equation, now with derivatives with respect to $x$:

$$x\,w''+(2M+1-x)\,w'+\left(\nu-M-\tfrac12\right)w=0 .$$

Its regular solution is $w={}_1F_1(-q;2M+1;x)$ with $q=\nu-M-\tfrac12$. Unless $q$ is a non-negative integer, this function grows as $e^x$ times a power of $x$. Then $R$ grows as $e^{+\rho/\nu}$ times a power and cannot be normalised. If $q=0,1,2,\dots$, the series ends as a polynomial and $R$ decays. Hence, with $n=q+M+1$,

$$\boxed{E_n=E_g-\frac{\mathrm{Ry}^*}{(n-\frac12)^2},\qquad n=1,2,3,\dots}$$

For given $n$ the condition $q\ge0$ allows $m=-(n-1),\dots,n-1$. The orbital degeneracy is $2n-1$ for each pair of bands.

### Density at zero separation

States with $m\ne0$ vanish at the origin. For $m=0$ the polynomial is the Laguerre polynomial $L_{n-1}(x)$, with $L_{n-1}(0)=1$. Writing $\nu_n=n-\tfrac12$,

$$\varphi_n(r)=\varphi_n(0)\,e^{-x/2}L_{n-1}(x),\qquad x=\frac{2r}{\nu_na_B}.$$

The normalisation condition is

$$1=2\pi|\varphi_n(0)|^2\left(\frac{\nu_na_B}{2}\right)^2\int_0^\infty x\,e^{-x}L_{n-1}^2(x)\,dx .$$

The integral follows from the recurrence

$$xL_N=(2N+1)L_N-(N+1)L_{N+1}-NL_{N-1}$$

and the orthonormality of the $L_N$ with weight $e^{-x}$. It equals $2N+1$, which is $2\nu_n$ for $N=n-1$. Therefore

$$\boxed{|\varphi_n(0)|^2=\frac{1}{\pi a_B^2\,(n-\frac12)^3}}$$

For $n=1$ the function is $\varphi_1=\sqrt{8/\pi}\;a_B^{-1}e^{-2r/a_B}$.

The same recurrence gives the mean separation. The integral of $x^2e^{-x}L_N^2$ is the squared norm of $xL_N$, namely

$$(2N+1)^2+(N+1)^2+N^2=6\nu_n^2+\tfrac12 .$$

Dividing by $2\nu_n$ and multiplying by the length $\nu_na_B/2$ yields

$$\langle r\rangle_n=a_B\left(\tfrac32\nu_n^2+\tfrac18\right).$$

### Continuum states

Above the gap let $D=K^2$ with $K=ka_B>0$, and define $\eta=1/K$. Again only $m=0$ contributes at the origin. Replacing $1/\nu$ by $iK$ in the regular solution gives

$$R(\rho)=e^{-iK\rho}\,{}_1F_1\!\left(\tfrac12+i\eta;1;2iK\rho\right),\qquad R(0)=1 .$$

This function is real, because it is the regular solution of a real equation with a real value at the origin. For large $z=2iK\rho$ and $\alpha=\tfrac12+i\eta$, the standard expansion is

$${}_1F_1(\alpha;1;z)\simeq\frac{e^zz^{\alpha-1}}{\Gamma(\alpha)}+\frac{(-z)^{-\alpha}}{\Gamma(1-\alpha)},$$

where $z$ has phase $\pi/2$ and $-z$ has phase $-\pi/2$. In each term the phase, combined with the imaginary exponent, produces the factor $e^{-\pi\eta/2}$. After multiplication by $e^{-iK\rho}$ the two terms are complex conjugates, so that

$$R\simeq\frac{2e^{-\pi\eta/2}}{|\Gamma(\frac12+i\eta)|\sqrt{2K\rho}}\cos\theta(\rho),$$

$$\theta(\rho)=K\rho+\eta\ln(2K\rho)-\frac\pi4-\arg\Gamma\!\left(\tfrac12+i\eta\right).$$

The reflection formula gives $|\Gamma(\frac12+i\eta)|^2=\pi/\cosh\pi\eta$. Using $2e^{-\pi\eta}\cosh\pi\eta=1+e^{-2\pi\eta}$ and $K\rho=kr$,

$$R^2\simeq\frac{B^2}{r}\cos^2\theta,\qquad B^2=\frac{1+e^{-2\pi\eta}}{\pi k}.$$

To normalise and count these states, enclose the relative motion in a disc of radius $L$ with $\varphi(L)=0$, and let $L\to\infty$ at fixed $k$. Since $\cos^2\theta$ averages to one half, the norm integral is

$$2\pi\int_0^LR^2r\,dr=\pi B^2L+O(\ln L).$$

To leading order the normalised state therefore has

$$|\varphi_k(0)|^2=\frac1{\pi B^2L}=\frac{k}{L\,(1+e^{-2\pi\eta})}.$$

The boundary condition makes $\theta$ at $r=L$ advance by $\pi$ from one state to the next. The logarithm and the constant phase change this spacing by a relative amount of order $\ln L/L$, so the number of $m=0$ states per unit $k$ tends to $L/\pi$. With $dE/dk=\hbar^2k/\mu$,

$$\sum_k|\varphi_k(0)|^2\delta(E-E_k)\to\frac L\pi\,\frac{\mu}{\hbar^2k}\,\frac{k}{L(1+e^{-2\pi\eta})}=\frac{\mu}{2\pi\hbar^2}\,C(D),$$

$$\boxed{C(D)=\frac{2}{1+e^{-2\pi/\sqrt D}}=\frac{e^{\pi/\sqrt D}}{\cosh(\pi/\sqrt D)}}$$

The prefactor $\mu/(2\pi\hbar^2)$ is the joint density of states per area for free pairs from one pair of bands. Thus $C$ is the enhancement due to the attraction. It falls monotonically from $2$ at the edge, $D\to0^+$, towards $1$ for $D\to\infty$.

### Absorbance of the layer

Let the field at the layer be $E_0\cos\omega t$. The part of the interaction $(e/m_0)\mathbf A\cdot\mathbf p$ that absorbs a photon has the coefficient $eE_0/(2m_0\omega)$, up to a phase. The matrix element between the ground state and an exciton is

$$\sum_{\mathbf k}\tilde\varphi_\lambda^*(\mathbf k)\,p_{cv}=\sqrt{\mathcal A}\;p_{cv}\,\varphi_\lambda^*(0).$$

Fermi's golden rule, summed over the $g$ pairs of bands, gives the transition rate

$$W=\frac{2\pi}\hbar\left(\frac{eE_0}{2m_0\omega}\right)^2g|p_{cv}|^2\mathcal A\sum_\lambda|\varphi_\lambda(0)|^2\delta(\hbar\omega-E_\lambda),$$

where the sum runs over the excitons of one pair of bands. The absorbance $A(\hbar\omega)$ is the absorbed power per area, $\hbar\omega W/\mathcal A$, divided by the incident intensity $n_b\varepsilon_0cE_0^2/2$:

$$A(\hbar\omega)=\frac{\pi e^2g|p_{cv}|^2}{n_b\varepsilon_0c\,m_0^2\,\omega}\sum_\lambda|\varphi_\lambda(0)|^2\delta(\hbar\omega-E_\lambda).$$

Free pairs have the density $\mu/(2\pi\hbar^2)$ above the gap. This defines the smooth prefactor

$$A_0(\hbar\omega)=\frac{e^2g|p_{cv}|^2\mu}{2n_b\varepsilon_0c\,m_0^2\hbar^2\omega}.$$

To combine lines and continuum, note that $\mu/(2\pi\hbar^2)=1/(4\pi a_B^2\mathrm{Ry}^*)$. A bound state then contributes $4\,\mathrm{Ry}^*\delta(\hbar\omega-E_n)/\nu_n^3$ in units of $A_0$. Since $\mathrm{Ry}^*\delta(\hbar\omega-E_n)=\delta(D+1/\nu_n^2)$ with $D=(\hbar\omega-E_g)/\mathrm{Ry}^*$, the two-dimensional Elliott formula follows:

$$\boxed{A(\hbar\omega)=A_0(\hbar\omega)\left[\sum_{n=1}^\infty\frac{4}{(n-\frac12)^3}\,\delta\!\left(D+\frac1{(n-\frac12)^2}\right)+\Theta(D)\,\frac{2}{1+e^{-2\pi/\sqrt D}}\right]}$$

where $\Theta$ is the unit step function.

### Joining the Rydberg lines to the continuum

For $n\ge2$ the interval from $D=-1/(n-1)^2$ to $D=-1/n^2$ contains the line $n$ and no other. These intervals cover the range from $-1$ to $0$ without gaps. Because $n(n-1)=\nu_n^2-\tfrac14$, the width of an interval is

$$\frac1{(n-1)^2}-\frac1{n^2}=\frac{2\nu_n}{(\nu_n^2-\frac14)^2}.$$

The line weight $4/\nu_n^3$ divided by this width is the average enhancement below the gap:

$$\bar C_n=2\left(1-\frac1{4\nu_n^2}\right)^2 .$$

It tends to $2$ as $n\to\infty$. The averaged line spectrum therefore meets the continuum at the gap without a step.

### Numerical illustration: high-$n$ states

Take a model monolayer that satisfies the premises above, including the attraction $V(r)\propto-1/r$ with constant $\kappa$ at every separation. Its reduced mass is assumed to be $\mu=$ 0.2 $m_0$ and its dielectric constant $\kappa=$ 4.5. The definitions above give $a_B=$ 1.19 nm and $\mathrm{Ry}^*=$ 134 meV. The table lists the $m=0$ states $n=6$ and $n=11$ of this model. The line area is the integral of the absorbance over photon energy, divided by $A_0(E_n)$.

| $n$ | $E_g-E_n$ (meV) | $\langle r\rangle_n$ (nm) | line area (meV) |
|---|---|---|---|
| 6 | 4.44 | 54.2 | 3.23 |
| 11 | 1.22 | 197 | 0.464 |

For $n=6$ the averaging interval is 1.64 meV wide. Dividing the line area by this width gives $\bar C_6=$ 1.967, compared with the edge value $2$. At a photon energy 0.5 eV above the gap, $D=$ 3.72 and the continuum enhancement is $C=$ 1.93.